# Graphene's minimum conductivity depends on geometry, contacts and disorder: test program

```python
"""
Result under test: the conductivity of graphene near neutrality, (L/W)*G, is
4e^2/(pi h) only for a wide clean strip with abrupt, heavily doped contacts.
Aspect ratio, edges, contact doping and smooth disorder all change it.
Symbols: L length, W width, v Dirac speed, q transverse wavenumber,
k_c contact Fermi wavenumber, alpha edge offset in q=(n+alpha)pi/W,
E_g channel Fermi energy set by the gate, lam decay length of contact doping,
n_imp impurity density, n_star residual carrier density, r_s coupling constant,
d impurity distance. Conductivities are in e^2/h unless a unit is shown.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import exp1

e, h, hbar, kB = sc.e, sc.h, sc.hbar, sc.k
v = 1.0e6
hv = hbar * v                      # J m
hv_eVnm = hv / e * 1e9             # eV nm
sigma0 = 4 / np.pi
L = 150.0                          # nm
rng = np.random.default_rng(7)

# ---------- honeycomb lattice: wide clean strip, one chain per transverse k
cells, lead_energy = 60, 0.3       # lead energy in units of the hopping
s = np.linspace(-0.36, 0.36, 241)  # k*a measured from the valley
t2 = 2 * np.cos((2 * np.pi / 3 + s) / 2)
B = lead_energy**2 - 1 + t2**2
disc = B**2 - 4 * lead_energy**2 * t2**2
is_open = disc < 0
g = (B - 1j * np.sqrt(np.where(is_open, -disc, 0))) / (2 * lead_energy * t2**2)
sites = 2 * cells
mat = np.zeros((len(s), sites, sites), complex)
for j in range(sites - 1):
    hop = np.ones(len(s)) if j % 2 == 0 else t2
    mat[:, j, j + 1] = hop
    mat[:, j + 1, j] = hop
mat[:, 0, 0] -= t2**2 * g
mat[:, -1, -1] -= t2**2 * g
rhs = np.zeros((len(s), sites, 1), complex)
rhs[:, -1, 0] = 1
green = np.linalg.solve(mat, rhs)[:, 0, 0]
T_lat = np.where(is_open, (2 * t2**2 * g.imag)**2 * abs(green)**2, 0)
length_in_a = cells * np.sqrt(3) / 2
sigma_lattice = 2 * 2 * length_in_a / (2 * np.pi) * np.sum(T_lat) * (s[1] - s[0])
assert abs(sigma_lattice / sigma0 - 1) < 0.03   # lead energy 0.3 alone gives a factor 0.992
del mat, rhs

# ---------- edge quantization, from diagonalization
rows = 302                          # metallic armchair ribbon at k=0
ribbon = np.eye(rows) + np.eye(rows, k=1) + np.eye(rows, k=-1)
levels = np.sort(abs(np.linalg.eigvalsh(ribbon)))[:5]
unit = np.sqrt(3) * np.pi / (rows + 1)          # hbar v pi/W in hoppings
assert np.allclose(levels / unit, [0, 1, 1, 2, 2], atol=0.03)
ny = 201                            # Dirac strip of width 1 with massive outside
y = np.arange(ny) * 2.0 / ny
k = 2 * np.pi * np.fft.fftfreq(ny, 2.0 / ny)
plane = np.exp(1j * np.outer(y, k)) / np.sqrt(ny)
p_y = (plane * k) @ plane.conj().T
mass = np.diag(np.where(y < 1.0, 0.0, 60.0))
H = np.block([[mass, -1j * p_y], [1j * p_y, -mass]])
ev = np.linalg.eigvalsh(H)
mass_levels = ev[ev > 0][:2] / np.pi
assert np.allclose(mass_levels, [0.5, 1.5], rtol=0.04)  # finite outside mass and grid


def strip_modes(aspect, alpha):
    n = np.arange(-400, 401)
    x = np.minimum(abs(n + alpha) * np.pi / aspect, 300)
    return 2 / aspect * np.sum(1 / np.cosh(x)**2)


def strip_formula(aspect, alpha):
    m = np.arange(1, 41)
    X = np.pi * m * aspect
    return sigma0 * (1 + 2 * np.sum(np.cos(2 * np.pi * m * alpha) * X / np.sinh(X)))


for aspect in (0.5, 1, 2, 4):
    for alpha in (0, 1 / 3, 0.5):
        assert abs(strip_modes(aspect, alpha) - strip_formula(aspect, alpha)) < 1e-9


# ---------- transfer matrices through any profile of local Fermi energy
def transmission(kappa, dx, q, kc):
    """kappa: local Fermi energy/(hbar v), shape (slices, gates)."""
    shape = (kappa.shape[1], len(q))
    a, b = np.ones(shape, complex), np.zeros(shape, complex)
    c, dd = np.zeros(shape, complex), np.ones(shape, complex)
    for row in kappa:
        kap = row[:, None]
        root = np.sqrt(q**2 - kap**2 + 1e-14j)
        ch, f = np.cosh(root * dx), np.sinh(root * dx) / root
        m11, m22, m12 = ch + f * q, ch - f * q, 1j * f * kap
        a, b, c, dd = (m11 * a + m12 * c, m11 * b + m12 * dd,
                       m12 * a + m22 * c, m12 * b + m22 * dd)
    ph = np.exp(1j * np.arcsin(q / kc))
    return abs(2 * ph.real / (dd / ph - b - c + a * ph))**2


def T_step(q, length, kc):
    cos2 = 1 - (q / kc)**2
    return cos2 / (cos2 + np.sinh(q * length)**2)


def step_ratio(kcL):
    return quad(lambda x: T_step(x, 1.0, kcL), 0, kcL, limit=200)[0]


q_test = np.linspace(0.01, 0.29, 15)
T_num = transmission(np.zeros((40, 1)), 0.25, q_test, 0.3)[0]
assert np.allclose(T_num, T_step(q_test, 10.0, 0.3), rtol=1e-8)
coef = np.pi**2 / 36 + 1 / 3
assert abs(step_ratio(20.0) - (1 - coef / 400)) < 1e-4

E_c = 0.2                           # eV
k_c = E_c / hv_eVnm                 # 1/nm
gates = np.linspace(-0.120, 0.060, 61)
nq, slices = 300, 200
q_grid = (np.arange(nq) + 0.5) * k_c / nq
x_mid = (np.arange(slices) + 0.5) * L / slices
contact_results = {}
for lam in (10.0, 20.0):
    shape_f = np.cosh((x_mid - L / 2) / lam) / np.cosh(L / (2 * lam))
    local = E_c * shape_f[:, None] + gates * (1 - shape_f[:, None])
    T = transmission(local / hv_eVnm, L / slices, q_grid, k_c)
    curve = 4 * L / np.pi * T.sum(axis=1) * k_c / nq
    i = int(np.argmin(curve))
    assert 0 < i < len(gates) - 1
    contact_results[lam] = (curve[i], gates[i], curve[20], curve[60])
    assert abs(curve[i] / sigma0 - 1) > 0.1
    assert curve[60] > curve[20]    # +60 meV against -60 meV


# ---------- full multimode Dirac scattering with a smooth random potential
W, xi, modes, dx = 600.0, 10.0, 67, 3.0
nx = int(L / dx)
q_m = 2 * np.pi * np.fft.fftfreq(modes, 1 / modes) / W
y_m = np.arange(modes) * W / modes
F = np.exp(-1j * np.outer(q_m, y_m)) / np.sqrt(modes)
Fh = F.conj().T


def multimode(u, step):
    """u: potential/(hbar v) on slices; returns conductivity, unitarity error."""
    t = np.diag(1 / np.cosh(q_m * step / 2)).astype(complex)
    r = np.diag(np.tanh(q_m * step / 2)).astype(complex)
    for j, row in enumerate(u):
        P = (F * np.exp(-1j * row * step)) @ Fh
        t, r = P @ t, P @ r @ P
        free = step if j < len(u) - 1 else step / 2
        tf, rf = 1 / np.cosh(q_m * free), np.tanh(q_m * free)
        X = np.linalg.solve(np.eye(modes) + r * rf, np.hstack([t, r * tf]))
        t = tf[:, None] * X[:, :modes]
        r = np.diag(rf) + tf[:, None] * X[:, modes:]
    defect = abs(t @ t.conj().T + r @ r.conj().T - np.eye(modes)).max()
    return 4 * L / W * np.sum(abs(t)**2), defect


clean, _ = multimode(np.zeros((nx, modes)), dx)
assert abs(clean - 4 * L / W * np.sum(1 / np.cosh(q_m * L)**2)) < 1e-9
kap0 = 0.03
kx = np.sqrt(kap0**2 - q_m**2 + 0j)
T_uniform = 1 / abs(np.cos(kx * L) - 1j * kap0 / kx * np.sin(kx * L))**2
doped, _ = multimode(np.full((nx, modes), -kap0), dx)
assert abs(doped / (4 * L / W * T_uniform.sum()) - 1) < 0.01

kxg = 2 * np.pi * np.fft.fftfreq(nx, dx)[:, None]
kyg = 2 * np.pi * np.fft.fftfreq(modes, W / modes)[None, :]
filt = np.exp(-(kxg**2 + kyg**2) * xi**2 / 4)
filt[0, 0] = 0                      # zero mean potential in every sample
filt /= np.sqrt(np.mean(filt**2))
samples = 30
fields = [np.fft.ifft2(np.fft.fft2(rng.standard_normal((nx, modes))) * filt).real
          for _ in range(samples)]
disorder = {}
for U in (0.040, 0.080):            # rms potential, eV
    out = [multimode(f * U / hv_eVnm, dx) for f in fields]
    assert max(o[1] for o in out) < 1e-8
    disorder[U] = np.array([o[0] for o in out])
mean40, mean80 = disorder[0.040].mean(), disorder[0.080].mean()
se40, se80 = [disorder[U].std(ddof=1) / np.sqrt(samples) for U in (0.040, 0.080)]
assert mean80 - clean > 3 * se80
assert mean80 > mean40
fine = np.mean([multimode(np.repeat(f, 2, axis=0) * 0.080 / hv_eVnm, dx / 2)[0]
                for f in fields[:6]])
step_change = fine / disorder[0.080][:6].mean() - 1
assert abs(step_change) < 0.08      # slicing error of the random potential

# ---------- charged impurities: residual density and Boltzmann conductivity
# Model: constant Thomas-Fermi screening at all q. Graphene's static polarization
# is larger for q > 2k; including it lowers the three SiO2 conductivities to about
# 10.5, 8.1 and 6.2 e^2/h, and the high-k cover then lowers sigma by only about 9 %.
d_imp = 1e-9


def coupling(eps_r):
    return e**2 / (4 * np.pi * sc.epsilon_0 * eps_r * hv)


def variance_factor(z):
    return (1 + z) * np.exp(z) * exp1(z) - 1


def residual_density(n_imp, rs):
    def f(n):
        z = 8 * rs * d_imp * np.sqrt(np.pi * n)
        return n - 2 * rs**2 * variance_factor(z) * n_imp
    return brentq(f, 1e-4 * n_imp, 10 * n_imp)


def boltzmann(n, n_imp, rs):
    kd = np.sqrt(np.pi * n) * d_imp

    def f(th):
        sn = np.sin(th / 2)
        return np.sin(th)**2 * np.exp(-4 * kd * sn) / (sn + 2 * rs)**2
    return 8 / (rs**2 * quad(f, 0, 2 * np.pi)[0]) * n / n_imp


eps_sio2 = (3.9 + 1) / 2
eps_high = (3.9 + 20) / 2
rs = coupling(eps_sio2)
n_ref = 5e15
table = []
for n_imp in (1e15, 5e15, 2.5e16):
    n_star = residual_density(n_imp, rs)
    sig = boltzmann(n_star, n_imp, rs)
    table.append((n_imp, sig * e / h / n_star, n_star, sig))
n_star, sig_star = table[1][2], table[1][3]
k_star = np.sqrt(np.pi * n_star)
mu_ratio = table[0][1] / table[2][1]
sig_ratio = table[0][3] / table[2][3]
assert 1.05 < sig_ratio < mu_ratio / 3

# screening from the numerical slope of the carrier density n(E)
E_star = hv * k_star
dE = 1e-4 * E_star
density = lambda E: E**2 / (np.pi * hv**2)
dos = (density(E_star + dE) - density(E_star - dE)) / (2 * dE)
Q = e**2 * dos / (2 * sc.epsilon_0 * eps_sio2)


def phi(q):
    return e**2 / (2 * sc.epsilon_0 * eps_sio2) * np.exp(-q * d_imp) / (q + Q)


# potential variance from randomly placed impurities
box, ng = 200e-9, 256
kk = 2 * np.pi * np.fft.fftfreq(ng, box / ng)
phi_grid = phi(np.hypot(kk[:, None], kk[None, :]))
number = int(round(n_ref * box**2))
var = []
for _ in range(60):
    counts = np.zeros((ng, ng))
    np.add.at(counts, tuple(rng.integers(0, ng, (2, number))), 1)
    V = np.fft.ifft2(np.fft.fft2(counts) * phi_grid).real / (box / ng)**2
    var.append(V.var())
V_rms = np.sqrt(np.mean(var))
assert abs(V_rms / E_star - 1) < 0.04           # sampling noise

# golden rule in the full momentum plane with a narrow energy window
eta = 0.01 * E_star
kp = k_star * np.linspace(0.94, 1.06, 241)[:, None]
th = (np.arange(800) + 0.5) * 2 * np.pi / 800
q_vec = np.sqrt(kp**2 + k_star**2 - 2 * kp * k_star * np.cos(th))
overlap = abs((1 + np.exp(1j * th)) / 2)**2
window = np.exp(-(hv * (kp - k_star) / eta)**2 / 2) / (eta * np.sqrt(2 * np.pi))
integrand = kp * phi(q_vec)**2 * overlap * (1 - np.cos(th)) * window
total = integrand.sum() * (kp[1, 0] - kp[0, 0]) * (th[1] - th[0])
rate = 2 * np.pi / hbar * n_ref * total / (2 * np.pi)**2
sigma_golden = e**2 * v**2 * dos / (2 * rate) / (e**2 / h)
assert abs(sigma_golden / sig_star - 1) < 3e-3

n_high = residual_density(n_ref, coupling(eps_high))
sig_high = boltzmann(n_high, n_ref, coupling(eps_high))
mfp = v / rate
kT300 = kB * 300
n_thermal = quad(lambda x: 2 / np.pi * x / (np.exp(x) + 1), 0, 50)[0] * (kT300 / hv)**2
sheet = 1 / (sigma0 * e**2 / h)
rho_c = 200.0                       # ohm um per contact, rough

print(f"hbar*v = {hv_eVnm:.4f} eV nm; L = {L:.0f} nm")
print(f"sigma0 = {sigma0:.4f} e2/h = {sigma0*e**2/h*1e6:.2f} uS")
print(f"inverse of sigma0 = {sheet/1e3:.2f} kohm per square")
print(f"honeycomb lattice, wide strip: {sigma_lattice:.4f} e2/h")
print(f"mass-edge levels q*W/pi: {mass_levels[0]:.3f}, {mass_levels[1]:.3f}")
for aspect in (0.5, 1, 2, 4):
    print(f"W/L={aspect}: mass edge {strip_modes(aspect, 0.5):.4f},"
          f" metallic armchair {strip_modes(aspect, 0):.4f} e2/h")
print(f"contact doping = {E_c:.2f} eV, k_c = {k_c:.4f} 1/nm")
print(f"abrupt-contact coefficient = {coef:.4f}")
for length in (10.0, L):
    print(f"abrupt contacts, L={length:.0f} nm: k_c L = {k_c*length:.2f},"
          f" sigma/sigma0 = {step_ratio(k_c*length):.5f}")
for lam, res in contact_results.items():
    print(f"doping tail {lam:.0f} nm: minimum {res[0]:.3f} e2/h"
          f" at E_g = {res[1]*1e3:.0f} meV")
    print(f"  ratio to sigma0 = {res[0]/sigma0:.3f}")
    print(f"  at -60 meV {res[2]:.3f}, at +60 meV {res[3]:.3f} e2/h")
print(f"disorder strip: W = {W:.0f} nm, xi = {xi:.0f} nm, samples = {samples}")
print(f"clean periodic strip: {clean:.4f} e2/h")
print(f"rms 40 meV: {mean40:.3f} +- {se40:.3f} e2/h (standard error)")
print(f"rms 80 meV: {mean80:.3f} +- {se80:.3f} e2/h (standard error)")
print(f"change on halving the slices = {100*step_change:.2f} %")
print(f"SiO2/vacuum: mean permittivity = {eps_sio2:.2f}, r_s = {rs:.3f}")
print(f"impurity distance d = {d_imp*1e9:.1f} nm")
for n_imp, mu, ns, sig in table:
    print(f"n_imp={n_imp/1e4:.1e} cm-2: mobility {mu*1e4:.0f} cm2/Vs,"
          f" n*={ns/1e4:.2e} cm-2, sigma {sig:.2f} e2/h")
print(f"first/last row: mobility ratio {mu_ratio:.1f}, sigma ratio {sig_ratio:.2f}")
print(f"high-k cover: permittivity {eps_high:.2f}, r_s {coupling(eps_high):.3f}")
print(f"  n* = {n_high/1e4:.2e} cm-2, sigma = {sig_high:.2f} e2/h (5e11 cm-2)")
print("for n_imp = 5e11 cm-2 on SiO2, Thomas-Fermi screening at all q:")
print(f"  Fermi energy at n* = {E_star/e*1e3:.1f} meV")
print(f"  rms potential, random impurities = {V_rms/e*1e3:.1f} meV")
print(f"  quantum capacitance at n* = {e**2*dos*100:.2f} uF/cm2")
print(f"  golden-rule sigma at n* = {sigma_golden:.2f} e2/h")
print(f"  mean free path = {mfp*1e9:.1f} nm, screening length = {1e9/Q:.2f} nm")
print(f"  impurities per screening area = {np.pi*n_ref/Q**2:.3f}")
print(f"thermal electrons at 300 K = {n_thermal/1e4:.2e} cm-2 (holes equal)")
print(f"hbar*v/L = {hv_eVnm/L*1e3:.2f} meV; kT at 4 K = {kB*4/e*1e3:.3f} meV,"
      f" at 300 K = {kT300/e*1e3:.1f} meV")
print(f"clean channel L/sigma0 = {sheet*L/1e3:.0f} ohm um")
print(f"two contacts at {rho_c:.0f} ohm um each add"
      f" {100*2*rho_c/(sheet*L/1e3):.1f} % to it")
print("checks complete")
```

Output:

```
hbar*v = 0.6582 eV nm; L = 150 nm
sigma0 = 1.2732 e2/h = 49.33 uS
inverse of sigma0 = 20.27 kohm per square
honeycomb lattice, wide strip: 1.2615 e2/h
mass-edge levels q*W/pi: 0.489, 1.467
W/L=0.5: mass edge 0.0595, metallic armchair 4.0001 e2/h
W/L=1: mass edge 0.6366, metallic armchair 2.0298 e2/h
W/L=2: mass edge 1.2137, metallic armchair 1.3332 e2/h
W/L=4: mass edge 1.2730, metallic armchair 1.2735 e2/h
contact doping = 0.20 eV, k_c = 0.3039 1/nm
abrupt-contact coefficient = 0.6075
abrupt contacts, L=10 nm: k_c L = 3.04, sigma/sigma0 = 0.93378
abrupt contacts, L=150 nm: k_c L = 45.58, sigma/sigma0 = 0.99971
doping tail 10 nm: minimum 1.654 e2/h at E_g = -6 meV
  ratio to sigma0 = 1.299
  at -60 meV 7.599, at +60 meV 17.204 e2/h
doping tail 20 nm: minimum 2.125 e2/h at E_g = -21 meV
  ratio to sigma0 = 1.669
  at -60 meV 3.996, at +60 meV 19.287 e2/h
disorder strip: W = 600 nm, xi = 10 nm, samples = 30
clean periodic strip: 1.3332 e2/h
rms 40 meV: 2.629 +- 0.072 e2/h (standard error)
rms 80 meV: 4.448 +- 0.126 e2/h (standard error)
change on halving the slices = -5.31 %
SiO2/vacuum: mean permittivity = 2.45, r_s = 0.893
impurity distance d = 1.0 nm
n_imp=1.0e+11 cm-2: mobility 52303 cm2/Vs, n*=8.12e+10 cm-2, sigma 17.55 e2/h
n_imp=5.0e+11 cm-2: mobility 11507 cm2/Vs, n*=2.47e+11 cm-2, sigma 11.77 e2/h
n_imp=2.5e+12 cm-2: mobility 2684 cm2/Vs, n*=7.13e+11 cm-2, sigma 7.92 e2/h
first/last row: mobility ratio 19.5, sigma ratio 2.22
high-k cover: permittivity 11.95, r_s 0.183
  n* = 5.31e+10 cm-2, sigma = 8.42 e2/h (5e11 cm-2)
for n_imp = 5e11 cm-2 on SiO2, Thomas-Fermi screening at all q:
  Fermi energy at n* = 58.0 meV
  rms potential, random impurities = 57.8 meV
  quantum capacitance at n* = 1.37 uF/cm2
  golden-rule sigma at n* = 11.77 e2/h
  mean free path = 66.8 nm, screening length = 3.18 nm
  impurities per screening area = 0.159
thermal electrons at 300 K = 8.08e+10 cm-2 (holes equal)
hbar*v/L = 4.39 meV; kT at 4 K = 0.345 meV, at 300 K = 25.9 meV
clean channel L/sigma0 = 3041 ohm um
two contacts at 200 ohm um each add 13.2 % to it
checks complete
```
